Dear colleague,

Two ion cores that look quite different inside can send out the same scattered wave. For one partial wave at one energy, all that the outside learns about a core is a single number, the logarithmic derivative of the radial function at the core's edge. That number fixes the phase shift up to a multiple of $\pi$. Below are two derivations, a worked model and the premises of each route.

## Conventions and statement

I use Hartree atomic units, so lengths are in bohr and energies in hartree. The potential $V(r)$ is real, local and central, and it vanishes for $r>a$. Inside, it is piecewise continuous with finite jumps, and $rV$ stays bounded near the origin. The energy $E=k^2/2$, with $k>0$, is counted from the value of $V$ outside. The radial function $R_l$ is real, regular at the origin, and obeys

$$R_l''+\frac{2}{r}R_l'+\left[k^2-\frac{l(l+1)}{r^2}\right]R_l=2VR_l .\tag{1}$$

A prime on $R_l$ means $d/dr$. A prime on the spherical Bessel functions $j_l(x)$ and $n_l(x)$ means $d/dx$. The sign of $n_l$ is such that $n_0(x)=-\cos x/x$. At large $x$,

$$j_l\to\frac{\sin(x-l\pi/2)}{x},\qquad n_l\to-\frac{\cos(x-l\pi/2)}{x}.$$

The phase shift $\delta_l$ is defined by the distant wave,

$$R_l\to C\,\frac{\sin(kr-l\pi/2+\delta_l)}{kr}.\tag{2}$$

Adding $\pi$ to $\delta_l$ reverses the sign of $C$ and leaves the physical state unchanged. With $g=R_l'(a)/R_l(a)$, the claim is

$$\boxed{\tan\delta_l=\frac{k\,j_l'(ka)-g\,j_l(ka)}{k\,n_l'(ka)-g\,n_l(ka)}}\tag{3}$$

I call the numerator $N$ and the denominator $D$. If $D=0$, then $\delta_l=\pi/2$ modulo $\pi$. If $R_l(a)=0$, then $g$ is infinite and (3) is read as its limit, $\tan\delta_l=j_l(ka)/n_l(ka)$.

Both routes need one identity. Equation (1) with $V=0$ makes $x^2(j_ln_l'-j_l'n_l)$ constant. Near the origin $j_l\simeq x^l/(2l+1)!!$ and $n_l\simeq-(2l-1)!!/x^{l+1}$, with $(-1)!!=1$. Inserting these gives the constant as $[(l+1)+l]/(2l+1)=1$, so

$$j_l(x)\,n_l'(x)-j_l'(x)\,n_l(x)=\frac{1}{x^2}.\tag{4}$$

## First route: join the waves at the edge

Beyond $a$ the right side of (1) is zero. The equation is of second order, and (4) shows that $j_l$ and $n_l$ are independent, so every exterior solution has the form

$$R_l(r)=A\,j_l(kr)-B\,n_l(kr),\qquad r\ge a.\tag{5}$$

Put the large-$x$ forms into (5) and write $X=kr-l\pi/2$. Then

$$R_l\to\frac{A\sin X+B\cos X}{kr}.$$

Expanding the sine in (2) gives $C(\sin X\cos\delta_l+\cos X\sin\delta_l)/(kr)$. Comparison yields $A=C\cos\delta_l$ and $B=C\sin\delta_l$, hence $\tan\delta_l=B/A$.

Now go to the edge. A finite jump of $V$ can make $R_l''$ jump, while $R_l$ and $R_l'$ remain continuous. The interior value of $g$ is therefore also the exterior one. With all Bessel functions taken at $ka$,

$$k\,(Aj_l'-Bn_l')=g\,(Aj_l-Bn_l).$$

Collecting the terms in $A$ and $B$,

$$A\,(k\,j_l'-g\,j_l)=B\,(k\,n_l'-g\,n_l),\qquad\text{that is}\qquad AN=BD.\tag{6}$$

Division gives (3). The two brackets cannot vanish together, because (4) gives

$$n_lN-j_lD=k\,(j_l'n_l-j_ln_l')=-\frac{1}{ka^2}.\tag{7}$$

So (6) fixes the ratio $B/A$ for every finite $g$, with an infinite ratio when $D=0$. For $R_l(a)=0$, equation (5) directly gives $Aj_l=Bn_l$, which is the stated limit.

## Second route: add up the scattering inside the core

This route does not join anything at $a$. It treats the right side of (1) as a source that radiates free waves, and it finds the exterior amplitudes as integrals over the core.

**The source equation.** Let $\varphi$ be the regular solution scaled so that $\varphi\simeq(kr)^l/(2l+1)!!$ near the origin. There $r\varphi'/\varphi\to l$. Define

$$G(r,s)=ks^2\left[j_l(ks)\,n_l(kr)-n_l(ks)\,j_l(kr)\right].$$

As a function of $r$, $G$ solves the free equation. At $r=s$ it is zero, and by (4) its slope there is $(ks)^2(j_ln_l'-n_lj_l')=1$. Consider now

$$\psi(r)=j_l(kr)+2\int_0^r G(r,s)\,V(s)\varphi(s)\,ds .$$

The first derivative of the integral has no term from the moving upper limit, since $G(r,r)=0$. The second derivative of the integral gains the term $V(r)\varphi(r)$, since the slope is one. Thus $\psi$ obeys the free equation with twice this term as its source, and by (1) so does $\varphi$.

Their difference solves the free equation without a source. With $rV$ bounded, the integral is of order $r^{l+1}$ near the origin, so the difference vanishes faster than $r^l$. Free solutions begin as $r^l$ or $r^{-l-1}$, so the difference is zero and $\psi=\varphi$.

**The exterior amplitudes.** For $r\ge a$ the source has ended, and the integral stops at $a$. Define

$$P=\int_0^a j_l(ks)V\varphi\,s^2ds,\qquad Q=\int_0^a n_l(ks)V\varphi\,s^2ds .$$

Then

$$\varphi(r)=(1-2kQ)\,j_l(kr)+2kP\,n_l(kr),\qquad r\ge a.$$

The large-distance forms turn this into (2) with

$$\tan\delta_l=\frac{-2kP}{1-2kQ}.\tag{8}$$

The phase shift is now expressed through the potential throughout the core. It remains to show that the details collapse into $g$.

**From volume to surface.** Let $f(r)$ be either $j_l(kr)$ or $n_l(kr)$. Multiply (1) for $\varphi$ by $r^2f$, multiply the free equation for $f$ by $r^2\varphi$, and subtract. The terms in $k^2$ and $l(l+1)$ cancel, leaving

$$\frac{d}{dr}\left[r^2\left(f\varphi'-\varphi\frac{df}{dr}\right)\right]=2r^2fV\varphi .\tag{9}$$

For $f=j_l(kr)$ the bracket vanishes at the origin. Integration from $0$ to $a$ gives

$$2P=a^2\varphi(a)\left[g\,j_l-k\,j_l'\right].$$

For $f=n_l(kr)$ the lower limit contributes. Using $r\varphi'/\varphi\to l$ and the small-$x$ forms, the bracket in (9) tends to

$$-\frac{l}{k(2l+1)}-\frac{l+1}{k(2l+1)}=-\frac1k .$$

Subtracting this lower limit gives

$$2Q=a^2\varphi(a)\left[g\,n_l-k\,n_l'\right]+\frac1k .$$

The term $1/k$ cancels the unit in the denominator of (8):

$$-2kP=ka^2\varphi(a)\,N,\qquad 1-2kQ=ka^2\varphi(a)\,D .\tag{10}$$

The common factor drops out of the ratio, and (8) becomes (3). If $\varphi(a)=0$, replace $\varphi(a)g$ by $\varphi'(a)$ before dividing. The ratio is then $j_l/n_l$, as before.

## What equal logarithmic derivatives imply

Give two cores the same $a$, $l$, $E$ and $g$. The right side of (3) is then the same for both, so their phase shifts agree modulo $\pi$. The scattered amplitude in this channel is

$$f_l=\frac{e^{i\delta_l}\sin\delta_l}{k}.$$

Adding $\pi$ to $\delta_l$ reverses both factors in the numerator, so $f_l$ is unchanged. The cores scatter identically in channel $l$ at energy $E$. For the complete angular pattern at $E$ to agree, it suffices that $g$ agrees in every channel.

You can also ask how an error in $g$ moves the phase. Differentiating $N/D$ with respect to $g$ and using (7),

$$\frac{d\delta_l}{dg}=\frac{1}{1+(N/D)^2}\,\frac{n_lN-j_lD}{D^2}=-\frac{1}{ka^2\,(N^2+D^2)} .\tag{11}$$

The phase falls as $g$ rises. The sum $N^2+D^2$ is positive by (7), so the slope is finite for every finite $g$.

## A model ion for an aluminium line

Take an empty-core ion as a model scatterer in an aluminium wiring line. Its charge $Z=3$, core radius $r_c=1.1$ bohr and cut-off radius $a=3$ bohr are assumed. I screen the tail with a thin spherical shell of electronic charge $-Z$ at $a$ and set the total potential to zero inside $r_c$:

$$V(r)=\begin{cases}0,&r<r_c\\-Z\left(\dfrac1r-\dfrac1a\right),&r_c<r<a\\0,&r>a.\end{cases}$$

The shell cancels the ion's potential beyond $a$, so the tail is truncated without a jump there. The numbers below belong to this model.

Choose $l=0$ and $E=Z/a$, which is 27.2 eV. With $u=rR_0$, equation (1) in the tail reduces to $u''=-(2Z/r)u$. Two solutions are

$$p=\sqrt r\,J_1(\sqrt{8Zr}),\qquad y=\sqrt r\,Y_1(\sqrt{8Zr}),$$

with $p'=\sqrt{2Z}\,J_0(\sqrt{8Zr})$ and $y'=\sqrt{2Z}\,Y_0(\sqrt{8Zr})$. Their Wronskian is $py'-p'y=1/\pi$.

Inside the empty core $u=\sin(kr)/k$. Continuity of $u$ and $u'$ at $r_c$ gives, for $r_c<r<a$,

$$u=\alpha p+\beta y,\qquad \alpha=\pi(uy'-u'y)_{r_c},\qquad \beta=\pi(pu'-p'u)_{r_c}.$$

At the edge, $\gamma=u'(a)/u(a)=-0.298$ per bohr. Since $R_0=u/r$, we have $g=\gamma-1/a=-0.631$ per bohr. Formula (3) then yields $\tan\delta_0=0.805$.

The second route gives a check on the arithmetic. Direct integration over the tail gives $-2kP=0.794$ and $1-2kQ=0.987$, whose ratio is 0.805. From (11), the phase changes by −0.677 radian for each unit of $g$ in inverse bohr, to first order.

## Two impostors and the missing multiple of π

Now replace the ion by a core with constant potential $V_c$ inside $a$. Its solution is $u=\sin(Kr)$ with $K^2=2(E-V_c)$. It has the ion's $g$ if

$$K\cot(Ka)=\gamma .$$

Here $\gamma$ is negative. The function $x\cot x$ runs from $0$ to $-\infty$ on the interval from $\pi/2$ to $\pi$, and again on the interval from $3\pi/2$ to $2\pi$. Each interval therefore supplies a value $x=Ka$. The first gives a repulsive plateau, the second an attractive well.

To tell their phases apart, follow the wave from the origin with an angle $\theta(r)$:

$$u=\rho\sin\theta,\qquad u'=k\rho\cos\theta,\qquad\theta(0)=0 .$$

Differentiating $\tan\theta=ku/u'$ gives

$$\theta'=k\,\frac{u'^2-uu''}{u'^2+k^2u^2}.$$

Beyond $a$, where $u''=-k^2u$, this is $\theta'=k$. Hence $\theta=kr+\delta_0$ with

$$\delta_0=\theta(a)-ka .\tag{12}$$

This choice of branch gives $\delta_0=0$ when $V=0$. At a zero of $u$ the angle is a multiple of $\pi$ and $\theta'=k>0$, so it crosses each multiple once, upwards. The number of zeros of $u$ between $0$ and $a$ is thus the number of multiples of $\pi$ between $0$ and $\theta(a)$.

Integrating $\theta'$ through each core gives these values at the common energy:

| Core | Constant potential (eV) | Zeros of $u$ inside $a$ | $\delta_0$ from (12) (rad) |
|---|---:|---:|---:|
| Empty-core ion | none | 1 | 0.678 |
| Attractive well | −8.98 | 1 | 0.678 |
| Repulsive plateau | 21.2 | 0 | −2.46 |

The ion and the well agree on this branch. The plateau's phase is lower by $\pi$, because its wave has one zero fewer. All three have the same $g$ and the same $f_0$. The edge value alone cannot reveal the number of interior zeros, and this is the information lost in "modulo $\pi$".

## How far the agreement reaches in energy

Equality of $g$ at one energy does not ensure equality at the next. To see what governs the change, differentiate (1) with respect to $E$ at fixed $V$, and write $\dot R=\partial R_l/\partial E$. The derivative of $k^2=2E$ supplies a source $-2R_l$. The subtraction that led to (9) now gives

$$\frac{d}{dr}\left[r^2(R_l\dot R'-\dot RR_l')\right]=-2r^2R_l^2 .$$

The bracket equals $r^2R_l^2\,\partial_E(R_l'/R_l)$ and vanishes at the origin for the regular solution. Where $R_l(a)\ne0$,

$$\frac{\partial g}{\partial E}=-\frac{2}{a^2R_l(a)^2}\int_0^aR_l^2\,r^2dr .\tag{13}$$

Scale two functions to the same value at $a$. If their norms inside $a$ also agree, then their $g$ agree to first order in the energy change.

For the plateau, $-\partial g/\partial E=4.28$ in atomic units; for the well it is 3.21. The norms differ, so the match is lost to first order. At $E=1.1$ hartree, with both constant potentials held fixed, (3) gives principal values $\delta_0=0.797$ rad for the plateau and 0.670 rad for the well. These two values lie within one interval of length $\pi$ and differ, so the phases no longer agree modulo $\pi$.

## What each route assumes

**Shared premises.** Both routes take a real $k>0$, a central scatterer, and free motion beyond $a$. Both use the asymptotic definition (2) and the sign convention for $n_l$. A Coulomb tail beyond $a$ would violate the free-motion premise, which is why the model's tail is screened and truncated.

**Joining at the edge.** The first route needs continuity of $R_l$ and $R_l'$ at $a$, and a real value of $g$, infinity included. It never uses the form of the interior equation. It therefore also covers a nonlocal pseudopotential confined within $a$, provided that it supplies such a $g$ and keeps the channels $l$ separate.

**Adding up the source.** The second route, as written, needs the local potential throughout the core, the regular behaviour of $\varphi$ at the origin, and the bound on $rV$ there. These premises make $P$ and $Q$ finite and fix the lower limit in (9). In return, (8) gives the phase from the interior without first assuming that $g$ is sufficient. Equation (10) then proves that it is.